# How vacancies change the thermal expansion and compressibility of a metal

The equilibrium concentration of vacancies in a metal depends on temperature and pressure. Vacancies carry a formation volume and a formation enthalpy, so the response of their concentration to temperature contributes to the expansion coefficient and the heat capacity, and its response to pressure contributes to the compressibility. The derivation below finds the three contributions, the relations between them, and the length signal that the expansion contribution produces in a platinum wire whose temperature is modulated.

## Premises and conventions

1. The crystal has a fixed number $N$ of atoms and contains $n$ vacancies of one kind. It is an elemental metal with one atom per site.
2. A vacancy forms when an atom moves from the interior to a new site at a surface, grain boundary or dislocation. The crystal then has $N+n$ sites.
3. Vacancies do not interact, and results are kept to first order in their concentration.
4. The stress is a hydrostatic pressure $p$.
5. Unless a fixed $n$ is stated, $n$ has its equilibrium value at the current $T$ and $p$.

Let $g(T,p)$ be the Gibbs energy of forming one vacancy, without configurational entropy. Its derivatives define the formation volume, entropy and enthalpy:

$$v=\left(\frac{\partial g}{\partial p}\right)_T,\qquad s=-\left(\frac{\partial g}{\partial T}\right)_p,\qquad h=g+Ts .$$

By premise 2, $v$ includes the volume of the added site. The perfect crystal has Gibbs energy $g_0$, enthalpy $h_0$ and volume $\Omega=(\partial g_0/\partial p)_T$ per atom.

All expansion coefficients are volumetric unless called linear, and all compressibilities are isothermal. For the perfect crystal and for the formation volume, taken nonzero,

$$\alpha_0=\frac1\Omega\left(\frac{\partial\Omega}{\partial T}\right)_p,\quad \kappa_0=-\frac1\Omega\left(\frac{\partial\Omega}{\partial p}\right)_T,\quad \alpha_d=\frac1v\left(\frac{\partial v}{\partial T}\right)_p,\quad \kappa_d=-\frac1v\left(\frac{\partial v}{\partial p}\right)_T .$$

The symbol $\Delta$ means the crystal with vacancies minus the perfect crystal with the same $N$, at the same $T$ and $p$.

## Step 1: the equilibrium Gibbs energy

The vacancies can be placed in $(N+n)!/(N!\,n!)$ ways. With Stirling's formula for large $N$ and $n$,

$$G=Ng_0+ng-kT\left[(N+n)\ln(N+n)-N\ln N-n\ln n\right].$$

Setting the derivative with respect to $n$ to zero gives

$$g+kT\ln\frac{n}{N+n}=0,\qquad \frac{n}{N+n}=c\equiv e^{-g/kT}.$$

Inserting $g=-kT\ln[n/(N+n)]$ back into $G$ cancels the terms proportional to $n$:

$$G=Ng_0-NkT\ln\left(1+\frac nN\right)=Ng_0+NkT\ln(1-c).$$

Since $\ln(1-c)=-c$ to first order,

$$\frac GN=g_0-kT\,c .$$

To this order $c$ is also the number of vacancies per atom, because $n/N=c/(1-c)$.

## Step 2: volume and enthalpy

The definitions of $v$ and $h$ give

$$\left(\frac{\partial c}{\partial p}\right)_T=-\frac{v}{kT}\,c,\qquad \left(\frac{\partial c}{\partial T}\right)_p=\frac{h}{kT^2}\,c .$$

The second follows from $\partial(g/T)/\partial T=-s/T-g/T^2=-h/T^2$. Both derivatives are proportional to $c$, so differentiation preserves the order in $c$.

The volume is the pressure derivative of $G$:

$$\frac VN=\Omega+c\,v,\qquad \frac{\Delta V}{V}=\frac{c\,v}{\Omega}.$$

The entropy per atom is $-\partial(G/N)/\partial T=s_0+kc+ch/T$, with $s_0=-(\partial g_0/\partial T)_p$. Adding $T$ times this to $G/N$ cancels the two terms $kTc$ and leaves the enthalpy:

$$\frac HN=h_0+c\,h .$$

## Step 3: expansion, compressibility and heat capacity

Write $y=cv/\Omega$. To first order, $\ln V=\ln(N\Omega)+y$. Because $\alpha=(\partial\ln V/\partial T)_p$, the vacancy contribution is $\partial y/\partial T$. The logarithmic derivative of $y$ is the sum of those of $c$ and $v$ minus that of $\Omega$:

$$\boxed{\Delta\alpha=\frac{c\,v}{\Omega}\left[\frac{h}{kT^2}+\alpha_d-\alpha_0\right]}$$

Likewise $\kappa_T=-(\partial\ln V/\partial p)_T$, so the contribution is $-\partial y/\partial p$:

$$\boxed{\Delta\kappa_T=\frac{c\,v}{\Omega}\left[\frac{v}{kT}+\kappa_d-\kappa_0\right]}$$

Differentiating the enthalpy gives the heat capacity per atom, which is also per site of the perfect crystal:

$$\Delta C_p=c\left[\frac{h^2}{kT^2}+\left(\frac{\partial h}{\partial T}\right)_p\right].$$

## Step 4: what remains when the vacancies cannot follow

Suppose $T$ changes so fast that $n$ stays fixed. Then $V=N\Omega+nv$ is differentiated at constant $n$, and

$$\Delta\alpha_{\text{fixed }n}=\frac{c\,v}{\Omega}(\alpha_d-\alpha_0).$$

The term with $h/kT^2$ is therefore the part caused by vacancies appearing and disappearing. The same argument assigns $v/kT$ in $\Delta\kappa_T$ and $h^2/kT^2$ in $\Delta C_p$ to the changing concentration. Call these the response parts, marked $r$:

$$\Delta\alpha^r=\frac{c\,v\,h}{\Omega kT^2},\qquad \Delta\kappa^r=\frac{c\,v^2}{\Omega kT},\qquad \Delta C_p^r=\frac{c\,h^2}{kT^2}.$$

They are the leading terms when $|h|/kT^2\gg|\alpha_d-\alpha_0|$, $|v|/kT\gg|\kappa_d-\kappa_0|$ and $h^2/kT^2\gg|\partial h/\partial T|$.

## Step 5: relations without the concentration

For $h\neq0$, dividing the first response part by the third removes $c$:

$$\boxed{\frac{\Delta\alpha^r}{\Delta C_p^r}=\frac{v}{\Omega h}}$$

Multiplying the second and third gives $c^2v^2h^2/(\Omega k^2T^3)$, which is $T\Omega$ times the square of the first:

$$\boxed{\Delta C_p^r\,\Delta\kappa^r=T\,\Omega\,(\Delta\alpha^r)^2}$$

The product relation depends on premise 1. If two independent, non-interacting kinds of defect are present, with concentrations $c_1$ and $c_2$ per atom, their response parts add. Expanding the products then gives

$$\Delta C_p^r\,\Delta\kappa^r-T\Omega(\Delta\alpha^r)^2=\frac{c_1c_2\,(h_1v_2-h_2v_1)^2}{\Omega k^2T^3}\ge0 .$$

Equality returns when both kinds have the same ratio $v/h$.

## Numerical illustration: a platinum wire

A stress-free platinum wire of length 50 mm is held at a mean temperature of 1900 K. Its temperature oscillates about this mean with an amplitude $\theta$ of 2 K, and a dilatometer reads the length amplitude. Ambient pressure is set to zero. The wire is taken to change size equally in all directions, so $L\propto V^{1/3}$ and the linear coefficient is $\alpha/3$. For a small oscillation the length amplitude is $L\theta\alpha/3$.

**Inputs.** Compiled values for platinum are a linear expansion of 8.8 ppm/K at 293 K (Kaye and Laby Online) and a bulk modulus of 288.4 GPa at 0 K (Li 2021). The model assumes that they also describe the perfect crystal at the wire temperature, giving $\alpha_0/3$ and $1/\kappa_0$.

The other parameters are assumed:

- atomic volume $\Omega$ = 15 Å³ and formation volume $v$ = 10 Å³
- formation enthalpy $h$ = 1.5 eV and entropy $s$ = 2 $k$, both independent of temperature
- $\alpha_d$ = 100 ppm/K and $\kappa_d$ = 0.01 GPa⁻¹

**Concentration.** From $c=e^{s/k}e^{-h/kT}$, the vacancy concentration is 7.76 × 10⁻⁴, and $cv/\Omega$ is 5.17 × 10⁻⁴.

**Expansion.** The bracket in $\Delta\alpha$ contains $h/kT^2$ = 0.00482 K⁻¹ and $\alpha_d-\alpha_0$ = 7.36 × 10⁻⁵ K⁻¹. The second is 1.53 % of the first. The total vacancy contribution to the linear coefficient is $\Delta\alpha/3$ = 0.844 ppm/K.

**Heat capacity and compressibility.** The response part of the heat capacity is 0.0651 $k$ per atom. The product relation then gives

$\Delta\kappa^r=T\Omega(\Delta\alpha^r)^2/\Delta C_p^r$ = 1.97 × 10⁻⁴ GPa⁻¹.

Including the fixed-$n$ terms gives $\Delta\kappa_T$ = 2.01 × 10⁻⁴ GPa⁻¹, compared with $\kappa_0$ = 0.00347 GPa⁻¹.

**Length signal.** The two limits of modulation speed give:

| Modulation | Length amplitude (nm) |
|---|---|
| Slow: vacancies stay in equilibrium | 964 |
| Fast: vacancy number stays fixed | 881 |
| Difference, $L\theta\,\Delta\alpha^r/3$ | 83.1 |

In this model, the difference between the slow and fast amplitudes isolates $\Delta\alpha^r$. Dividing $\Delta\alpha^r$ by $\Delta C_p^r$ and multiplying by $\Omega$ then yields $v/h$ without knowledge of the vacancy concentration.